# Why two polar media share exactly two interface phonons: test program

```python
# Result under test: a plane interface between two one-mode polar media whose
# reststrahlen bands (TO to LO) are separate carries exactly two interface
# phonons, one in each band, at the zeros of eps1 + eps2 (electrostatic limit).
# A medium is a tuple (eps_inf, TO energy, LO energy), energies in meV.
# x is the squared phonon energy in meV^2; q is the in-plane wavevector in 1/nm.
# The independent road is a mesh model of lattice displacement plus potential,
# diagonalized without use of the condition eps1 + eps2 = 0.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, newton
from scipy.special import wofz


def eps(medium, x):
    e, t, l = medium
    return e * (l**2 - x) / (t**2 - x)


def eps_slope(medium, x):
    e, t, l = medium
    return e * (l**2 - t**2) / (t**2 - x)**2


def mode_energies(m1, m2):
    (e1, t1, l1), (e2, t2, l2) = m1, m2
    a = e1 + e2
    b = e1 * (l1**2 + t2**2) + e2 * (l2**2 + t1**2)
    c = e1 * l1**2 * t2**2 + e2 * l2**2 * t1**2
    root = np.sqrt(b * b - 4 * a * c)
    return np.sqrt(np.array([b - root, b + root]) / (2 * a))


def mesh_modes(m1, m2, len1=8.0, len2=9.0, n1=80, n2=60):
    """Non-bulk modes of the mesh model; lengths in units of 1/q.
    The potential is zero on both outer walls. Returns energies and the
    share of ionic kinetic energy in medium 1."""
    z = np.concatenate([np.linspace(-len1, 0, n1 + 1),
                        np.linspace(0, len2, n2 + 1)[1:]])
    cells = n1 + n2
    grad = np.zeros((4 * cells, cells + 1))
    weight = np.zeros(4 * cells)
    for c in range(cells):
        h = z[c + 1] - z[c]
        for g, s in enumerate((-1 / np.sqrt(3), 1 / np.sqrt(3))):
            r = 4 * c + 2 * g
            grad[r, c:c + 2] = (1 - s) / 2, (1 + s) / 2
            grad[r + 1, c:c + 2] = -1 / h, 1 / h
            weight[r:r + 2] = h / 2
    grad = grad[:, 1:-1]
    in1 = np.arange(4 * cells) < 4 * n1
    e_inf = np.where(in1, m1[0], m2[0])
    to2 = np.where(in1, m1[1]**2, m2[1]**2)
    lo2 = np.where(in1, m1[2]**2, m2[2]**2)
    stiff = grad.T @ ((weight * e_inf)[:, None] * grad)
    couple = np.sqrt(e_inf * (lo2 - to2) * weight)[:, None] * grad
    dyn = np.diag(to2) + couple @ np.linalg.solve(stiff, couple.T)
    x, vec = np.linalg.eigh((dyn + dyn.T) / 2)
    bulk = np.array([m1[1], m1[2], m2[1], m2[2]])**2
    free = np.min(np.abs(x[:, None] - bulk) / bulk, axis=1) > 1e-6
    return np.sqrt(x[free]), np.sum(vec[in1][:, free]**2, axis=0)


# Random pairs with separate bands: count, place, closed form, product, shares
rng = np.random.default_rng(7)
n_random = 0
while n_random < 10:
    edges = np.sort(rng.uniform(20, 120, 4))
    if np.min(np.diff(edges)) < 3:
        continue
    low = (rng.uniform(2, 15), edges[0], edges[1])
    high = (rng.uniform(2, 15), edges[2], edges[3])
    m1, m2 = (low, high) if rng.random() < 0.5 else (high, low)
    found, share1 = mesh_modes(m1, m2)
    assert len(found) == 2
    assert edges[0] < found[0] < edges[1] and edges[2] < found[1] < edges[3]
    widths = np.array([edges[1] - edges[0], edges[3] - edges[2]])
    assert np.all(np.abs(found - mode_energies(m1, m2)) < 2e-3 * widths)
    static_sum = eps(m1, 0.0) + eps(m2, 0.0)
    product = (m1[1] * m2[1])**2 * static_sum / (m1[0] + m2[0])
    assert abs(np.prod(found**2) / product - 1) < 3e-3
    s1, s2 = eps_slope(m1, found**2), eps_slope(m2, found**2)
    assert np.allclose(share1, s1 / (s1 + s2), atol=3e-3)
    n_random += 1

# Overlapping bands: what the condition of separate bands is needed for
wide, inner = (5.0, 40.0, 100.0), (5.0, 60.0, 70.0)
nested, _ = mesh_modes(wide, inner)
assert len(nested) == 2 and 40 < nested[0] < 60 and 70 < nested[1] < 100
assert np.allclose(nested, mode_energies(wide, inner), rtol=1e-3)
stag, _ = mesh_modes((5.0, 40.0, 70.0), (5.0, 60.0, 100.0))
assert len(stag) == 2 and 40 < stag[0] < 60 and 70 < stag[1] < 100

# Worked example: round values in the rough regime of aluminium oxide on GaAs
channel = (11.0, 33.0, 36.0)
oxide_static = 9.0
oxide = (3.0, 50.0, 50.0 * np.sqrt(oxide_static / 3.0))
q, temp, mass = 0.2, 300.0, 0.07
modes = mode_energies(channel, oxide)
mesh, mesh_share = mesh_modes(channel, oxide)
assert len(mesh) == 2 and np.allclose(mesh, modes, rtol=3e-4)
x_modes = modes**2
slope_c, slope_o = eps_slope(channel, x_modes), eps_slope(oxide, x_modes)
share_c = slope_c / (slope_c + slope_o)
assert np.allclose(mesh_share, share_c, atol=2e-3)
assert np.allclose(eps(channel, x_modes), -eps(oxide, x_modes), rtol=1e-8)
kt = sc.k * temp / sc.e * 1e3
occupation = 1 / np.expm1(modes / kt)
thz = modes * 1e-3 * sc.e / sc.h / 1e12
kin = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e3 * 1e18   # meV nm^2
k_th = np.sqrt(kt / kin)
q_min = np.sqrt(k_th**2 + modes / kin) - k_th

# Ideal metal gate on the oxide
t_ox = 5.0
coth = 1 / np.tanh(q * t_ox)
gated = mode_energies(channel, (oxide[0] * coth, oxide[1], oxide[2]))
gate_mesh, _ = mesh_modes(channel, oxide, len2=q * t_ox)
assert len(gate_mesh) == 2 and np.allclose(gate_mesh, gated, rtol=3e-4)

# Oxide with two modes, same high-frequency and static permittivity
to_a, to_b, part = 50.0, 70.0, (oxide_static - oxide[0]) / 2
poles = np.array([channel[1], to_a, to_b])**2
strength = np.array([channel[0] * (channel[2]**2 - channel[1]**2),
                     part * to_a**2, part * to_b**2])
poly = (channel[0] + oxide[0]) * np.poly(poles)
for i in range(3):
    poly = np.polysub(poly, strength[i] * np.poly(np.delete(poles, i)))
three = np.sort(np.sqrt(np.roots(poly).astype(complex)).real)
scan = np.linspace(1.0, 200.0, 400001)
total = eps(channel, scan**2) + oxide[0]
total = total + part * to_a**2 / (to_a**2 - scan**2 + 1e-9)
total = total + part * to_b**2 / (to_b**2 - scan**2 + 1e-9)
rising = np.where((total[:-1] < 0) & (total[1:] >= 0))[0]
assert len(rising) == 3 and np.allclose(scan[rising], three, atol=2e-3)

# Phonon damping (rough widths): complex zeros of the damped condition
g_c, g_o = 0.3, 5.0


def factor(edge, g):
    return np.array([-1.0, -1j * g, edge**2])


damped_poly = (channel[0] * np.polymul(factor(channel[2], g_c),
                                       factor(oxide[1], g_o))
               + oxide[0] * np.polymul(factor(oxide[2], g_o),
                                       factor(channel[1], g_c)))
damped = np.roots(damped_poly)
damped = damped[damped.real > 0]
damped = damped[np.argsort(damped.real)]
width = -2 * damped.imag
assert len(damped) == 2
assert np.allclose(width, share_c * g_c + (1 - share_c) * g_o, rtol=0.05)

# Retardation: full p-polarized interface condition
hc = sc.hbar * sc.c / sc.e * 1e3 * 1e9                      # meV nm


def retarded(w):
    e1, e2 = eps(channel, w * w), eps(oxide, w * w)
    k1 = np.sqrt(q * q - e1 * (w / hc)**2)
    k2 = np.sqrt(q * q - e2 * (w / hc)**2)
    return e1 * k2 + e2 * k1


ret_shift = np.array([brentq(retarded, w - 0.1, w + 0.1, xtol=1e-13,
                             rtol=1e-14) - w for w in modes])
ret_first = (-eps(channel, x_modes)**2 * (modes / (hc * q))**2
             / (2 * modes * (slope_c + slope_o)))
assert np.allclose(ret_shift, ret_first, rtol=0.02)

# Carriers: classical electron sheet lying at the interface
e_q = kin * q * q
spread = np.sqrt(2 * e_q * kt)
coulomb = sc.e / sc.epsilon_0 * 1e3 * 1e9 / q               # meV nm^2


def sheet_response(w, density):
    def mean(a):
        return (-1j * np.sqrt(np.pi / 2) / spread
                * wofz(a / (np.sqrt(2) * spread)))
    return density * (mean(w - e_q) - mean(w + e_q))


k = np.arange(-2.0, 2.0001, 0.01)
kx, ky = np.meshgrid(k, k, indexing="ij")
n_test, w_test = 1e-3, 60.0 + 8.0j
norm = n_test * kin / (np.pi * kt)
ek, ekq = kin * (kx**2 + ky**2), kin * ((kx + q)**2 + ky**2)
direct = np.sum(norm * (np.exp(-ek / kt) - np.exp(-ekq / kt))
                / (w_test + ek - ekq)) * 0.01**2
assert abs(direct / sheet_response(w_test, n_test) - 1) < 1e-5


def carrier_mode(start, density):
    w = complex(start)
    for part_n in np.linspace(0.1, 1.0, 10) * density:
        def condition(v):
            x = v * v
            gap = (channel[1]**2 - x) * (oxide[1]**2 - x) / 1e6
            lattice = eps(channel, x) + eps(oxide, x)
            return gap * (lattice - coulomb * sheet_response(v, part_n))
        w = newton(condition, w, tol=1e-11, maxiter=100)
    return w


n_low, n_high = 1e11 * 1e-14, 1e12 * 1e-14                  # 1/nm^2
for w in modes:
    n_tiny = n_low / 100
    first = (coulomb * sheet_response(w, n_tiny)
             / (2 * w * (eps_slope(channel, w * w) + eps_slope(oxide, w * w))))
    assert abs((carrier_mode(w, n_tiny) - w) / first - 1) < 0.02
with_carriers = np.array([carrier_mode(w, n_low) for w in modes])
term_low = np.abs(coulomb * sheet_response(modes, n_low))
term_high = np.abs(coulomb * sheet_response(modes, n_high))
lambda2 = 4 * np.pi * kin / kt
depth, lattice_const = 10.0, 0.57


def show(label, values, unit, digits=3):
    vals = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {vals} {unit}".rstrip())


print("Pairs below are: lower mode, upper mode")
print("random separate-band pairs tested:", n_random)
show("channel eps_inf, static eps", [channel[0], eps(channel, 0.0)], "", 2)
show("channel TO, LO", channel[1:], "meV", 2)
show("oxide eps_inf, static eps", [oxide[0], eps(oxide, 0.0)], "", 2)
show("oxide TO, LO", oxide[1:], "meV", 2)
show("interface phonons, closed form", modes, "meV")
show("interface phonons, mesh model", mesh, "meV")
show("interface phonons, frequency", thz, "THz")
show("channel eps at the modes", eps(channel, x_modes), "")
show("oxide eps at the modes", eps(oxide, x_modes), "")
show("kinetic share in channel", share_c, "", 4)
show("kinetic share in oxide", 1 - share_c, "", 4)
show("temperature", temp, "K", 0)
show("thermal energy kT", kt, "meV", 2)
show("thermal occupation", occupation, "")
show("electron mass / free mass", mass, "", 2)
show("wavevector q", q, "1/nm", 2)
show("least q within one subband, absorption at energy kT", q_min, "1/nm")
show("nested: wide band TO, LO", wide[1:], "meV", 1)
show("nested: inner band TO, LO", inner[1:], "meV", 1)
show("nested: eps_inf of both media", [wide[0], inner[0]], "", 1)
show("nested: both modes", mode_energies(wide, inner), "meV", 2)
show("gate: oxide thickness", t_ox, "nm", 1)
show("gate: coth(q t)", coth, "")
show("gate: modes", gated, "meV")
show("gate: shifts", gated - modes, "meV")
show("two-mode oxide: TO energies", [to_a, to_b], "meV", 1)
show("two-mode oxide: three modes", three, "meV")
show("damping: channel, oxide (rough)", [g_c, g_o], "meV", 1)
show("damping: full widths of modes", width, "meV")
show("damping: shifts", damped.real - modes, "meV", 4)
print("retardation shifts: " + ", ".join(f"{v:.2e}" for v in ret_shift), "meV")
show("carriers: sheet density / 1e11", n_low / 1e-3, "cm^-2", 1)
show("carriers: shifts", with_carriers.real - modes, "meV")
show("carriers: added full widths", -2 * with_carriers.imag, "meV")
show("carrier term in eps sum, 1e11 cm^-2", term_low, "")
show("carrier term, 1e12 cm^-2, classical", term_high, "")
show("n lambda^2/2 at 1e11, 1e12 cm^-2",
     np.array([n_low, n_high]) * lambda2 / 2, "")
show("channel depth for field check", depth, "nm", 1)
show("relative field at that depth", np.exp(-q * depth), "")
show("lattice constant (rough)", lattice_const, "nm", 2)
print(f"dispersion measure (q a/2pi)^2: {(q*lattice_const/2/np.pi)**2:.2e}")
print("no test failed")
```

It prints:

```
Pairs below are: lower mode, upper mode
random separate-band pairs tested: 10
channel eps_inf, static eps: 11.00, 13.09
channel TO, LO: 33.00, 36.00 meV
oxide eps_inf, static eps: 3.00, 9.00
oxide TO, LO: 50.00, 86.60 meV
interface phonons, closed form: 34.334, 60.368 meV
interface phonons, mesh model: 34.333, 60.371 meV
interface phonons, frequency: 8.302, 14.597 THz
channel eps at the modes: -14.353, 10.109
oxide eps at the modes: 14.353, -10.109
kinetic share in channel: 0.9705, 0.0295
kinetic share in oxide: 0.0295, 0.9705
temperature: 300 K
thermal energy kT: 25.85 meV
thermal occupation: 0.361, 0.107
electron mass / free mass: 0.07
wavevector q: 0.20 1/nm
least q within one subband, absorption at energy kT: 0.115, 0.180 1/nm
nested: wide band TO, LO: 40.0, 100.0 meV
nested: inner band TO, LO: 60.0, 70.0 meV
nested: eps_inf of both media: 5.0, 5.0
nested: both modes: 56.57, 82.76 meV
gate: oxide thickness: 5.0 nm
gate: coth(q t): 1.313
gate: modes: 34.142, 62.403 meV
gate: shifts: -0.192, 2.035 meV
two-mode oxide: TO energies: 50.0, 70.0 meV
two-mode oxide: three modes: 34.427, 53.622, 78.593 meV
damping: channel, oxide (rough): 0.3, 5.0 meV
damping: full widths of modes: 0.438, 4.862 meV
damping: shifts: 0.0037, -0.0567 meV
retardation shifts: -7.81e-06, -1.68e-04 meV
carriers: sheet density / 1e11: 1.0 cm^-2
carriers: shifts: -0.057, 0.393 meV
carriers: added full widths: 0.215, 2.438 meV
carrier term in eps sum, 1e11 cm^-2: 2.517, 1.703
carrier term, 1e12 cm^-2, classical: 25.168, 17.028
n lambda^2/2 at 1e11, 1e12 cm^-2: 0.132, 1.323
channel depth for field check: 10.0 nm
relative field at that depth: 0.135
lattice constant (rough): 0.57 nm
dispersion measure (q a/2pi)^2: 3.29e-04
no test failed
```
